# Gated-diode peak recombination at a discrete interface level: ideality from one to two

A gated diode is a p–n junction with a gate over the adjoining silicon surface. Here the body is p-type with doping \(N_A\), the junction is held at a forward bias \(V\), and the gate voltage is swept. The current through interface levels then passes through a maximum \(I_{\rm peak}(V)\), and the question is how this maximum grows with \(V\). The interface carries \(N_t\) levels per unit area, all at one energy \(E_t\). Energies are counted from the intrinsic level \(E_i\) at the surface, the Fermi energy at which electron and hole densities both equal \(n_i\). It lies close to midgap but coincides with it only when the two band densities of states are equal, so "midgap offset" will mean

\[
\Delta=|E_t-E_i| .
\]

With \(q>0\) the elementary charge, \(k\) the Boltzmann constant and \(T\) the temperature, put

\[
v=\frac{qV}{kT},\qquad \delta=\frac{\Delta}{kT},\qquad x=e^{v/2},\qquad C=\cosh\delta .
\]

The local ideality factor \(m\) is defined by

\[
\frac1m=\frac{d}{dv}\ln\frac{I_{\rm peak}}{1-e^{-v}} .
\]

The divisor removes the factor that makes the recombination current vanish at zero bias. For \(v\gg1\) it is nearly one, and \(m\) is then the usual factor in \(I\propto e^{qV/mkT}\).

The model assumes Boltzmann statistics, steady state, a laterally uniform surface, low injection into the body, and quasi-Fermi levels that are flat between the junction, the body and the surface. Electrons and holes have the same capture coefficient \(c\), in cm³/s. Any degeneracy factor of the level is absorbed into \(E_t\).

Let \(n\) and \(p\) be the surface densities of electrons and holes, and \(f\) the fraction of levels that are filled. Per level, electrons are captured at the rate \(cn(1-f)\) and emitted at the rate \(e_nf\). Holes are captured at the rate \(cpf\) and emitted at the rate \(e_p(1-f)\). Emission is fixed by equilibrium, where each process balances its own reverse. With the Fermi energy \(E_F\),

\[
n_0=n_ie^{(E_F-E_i)/kT},\qquad \frac{1-f_0}{f_0}=e^{(E_t-E_F)/kT},
\]

and \(cn_0(1-f_0)=e_nf_0\) gives

\[
e_n=cn_0\frac{1-f_0}{f_0}=cn_1,\qquad n_1=n_ie^{(E_t-E_i)/kT}.
\]

The Fermi energy has cancelled, as it must for a property of the level. The same argument for holes, with \(p_0=n_ie^{-(E_F-E_i)/kT}\), gives

\[
e_p=cp_0\frac{f_0}{1-f_0}=cp_1,\qquad p_1=n_ie^{-(E_t-E_i)/kT}.
\]

Hence \(n_1p_1=n_i^2\) and \(n_1+p_1=2n_iC\), whichever side of \(E_i\) the level lies on. These emission rates are assumed to hold under bias as well.

In steady state the filling processes balance the emptying ones:

\[
(n+p_1)(1-f)=(p+n_1)f .
\]

Therefore

\[
f=\frac{n+p_1}{n+p+n_1+p_1},\qquad 1-f=\frac{p+n_1}{n+p+n_1+p_1}.
\]

The recombination rate per unit area is the net capture of electrons,

\[
U=cN_t\left[n(1-f)-n_1f\right]
=cN_t\frac{n(p+n_1)-n_1(n+p_1)}{n+p+n_1+p_1}.
\]

The terms \(nn_1\) cancel, and \(n_1p_1=n_i^2\), so

\[
U=cN_t\frac{np-n_i^2}{n+p+2n_iC}.
\]

Now let the gate change the surface potential \(\psi\), measured from the neutral body and positive when the bands bend down. Flat quasi-Fermi levels separated by \(qV\) give

\[
n=\frac{n_i^2}{N_A}e^{v+q\psi/kT},\qquad p=N_Ae^{-q\psi/kT},\qquad np=n_i^2e^{v}.
\]

The product does not depend on \(\psi\). The gate can change \(U\) only through the sum \(n+p\) in the denominator.

It must still be shown that a sweep of gate voltage is a sweep of \(\psi\) in one direction. Counted from flat band with empty levels, the gate voltage is

\[
V_G=\psi+\frac{\varepsilon F+qN_tf}{C_{\rm ox}},
\]

where \(\varepsilon\) is the silicon permittivity, \(F\) the surface field in the silicon and \(C_{\rm ox}\) the oxide capacitance per area. The field rises with \(\psi\), because more downward bending adds negative charge to the silicon. The occupancy obeys \(f/(1-f)=(n+p_1)/(p+n_1)\), which also rises with \(\psi\), since \(n\) grows and \(p\) falls. All three terms therefore increase together, and the maximum over \(V_G\) is the maximum over \(\psi\). The trap charge stretches the gate-voltage axis but leaves the height of the peak unchanged.

At fixed product, the identity

\[
n+p=\left(\sqrt n-\sqrt p\right)^2+2\sqrt{np}
\]

shows that the sum is smallest at \(n=p=n_ix\). Setting the two expressions for \(n\) and \(p\) equal gives \(e^{2q\psi/kT}=(N_A/n_i)^2e^{-v}\), or

\[
\psi_{\rm peak}=\phi_F-\frac V2,\qquad \phi_F=\frac{kT}{q}\ln\frac{N_A}{n_i}.
\]

This is midway between flat band, \(\psi=0\), and the point \(\psi=2\phi_F-V\) at which \(n=N_A\). The peak lies in depletion as long as \(V<2\phi_F\). Inserting \(n=p=n_ix\) and \(np=n_i^2e^v\) in \(U\) gives

\[
U_{\rm peak}=\frac{cN_tn_i}{2}\,\frac{e^{v}-1}{x+C}.
\]

Write \(e^v-1=e^v(1-e^{-v})\). The second factor is the one divided out in the definition of \(m\), so apart from a constant the logarithm to be differentiated is \(v-\ln(x+C)\). Since \(dx/dv=x/2\),

\[
\frac1m=1-\frac{x}{2(x+C)}=\frac{x+2C}{2(x+C)} .
\]

Inverting, and splitting \(2x+2C\) into \((x+2C)+x\),

\[
m=\frac{2(x+C)}{x+2C}=1+\frac{x}{x+2C}.
\]

Dividing numerator and denominator by \(x\), and writing \(2C=e^{qV^*/2kT}\), gives the law

\[
m=1+\frac{1}{1+e^{-q(V-V^*)/2kT}},\qquad
qV^*=2kT\ln(2\cosh\delta).
\]

Because \(2\cosh\delta=e^{\delta}(1+e^{-2\delta})\),

\[
qV^*=2\Delta+2kT\ln\left(1+e^{-2\delta}\right).
\]

Within this model the ideality factor thus passes through \(3/2\) at \(qV=2\Delta\), up to a correction that is exponentially small for \(\Delta\gg kT\). The change is gradual. Solving the law for the bias at which \(m=1+s\) gives

\[
V-V^*=\frac{2kT}{q}\ln\frac{s}{1-s},
\]

so the passage from \(m=1.1\) to \(m=1.9\) takes \((4kT/q)\ln9\), about nine thermal voltages. This width is the same for every offset large enough that \(2C>9\); for smaller offsets \(m\) already exceeds 1.1 at zero bias.

The two limits follow from \(U_{\rm peak}\) itself. For \(1\ll v\) and \(x\ll C\),

\[
U_{\rm peak}\approx\frac{cN_tn_i}{2C}e^{v},\qquad m\approx1,
\]

and for \(x\gg C\),

\[
U_{\rm peak}\approx\frac{cN_tn_i}{2}e^{v/2},\qquad m\approx2 .
\]

On a logarithmic plot these are two straight lines. They cross where \(e^{v/2}=C\), that is at \(qV=2kT\ln\cosh\delta\), which for \(\delta\gg1\) is \(2\Delta-2kT\ln2\). At the crossing \(x=C\), and \(m=1+1/3=4/3\). A break point drawn from the two asymptotes therefore lies below the point of \(m=3/2\), and one has to say which of the two is being read.

The first limit needs room between \(v=1\) and \(v=2\delta\). A level at \(E_i\) has \(C=1\) and offers none: its factor starts at \(m=1+1/(1+2)=4/3\) at zero bias and rises towards two. If the divisor \(1-e^{-v}\) is left out of the definition, the slope gains the term \(d\ln(1-e^{-v})/dv=1/(e^v-1)\), and

\[
\frac1{m_{\rm raw}}=\frac1m+\frac1{e^v-1}.
\]

This uncorrected factor falls below one at small bias, for a reason unrelated to the level.

The cause of the change can be read from the fate of a captured electron. Take a level above \(E_i\) with \(\delta\gg1\), at a bias with \(v\gg1\), so that hole emission is negligible. A trapped electron is either re-emitted, at the rate \(cn_1=cn_ie^{\delta}\), or annihilated by a captured hole, at the rate \(cp=cn_ix\). The share that is annihilated is

\[
a=\frac{x}{x+e^{\delta}} .
\]

This is \(m-1\) with \(2\cosh\delta\) replaced by \(e^\delta\), so \(m-1\) equals the annihilated share up to a relative correction of order \(e^{-2\delta}\). At low bias the level is almost empty. The capture rate grows as \(n\propto e^{v/2}\), the share \(a\) grows as \(e^{v/2}\) too, and their product gives \(e^{v}\). At high bias nearly every captured electron is annihilated, the level is half filled, and \(U\approx cN_tn/2\) keeps just one factor \(e^{v/2}\).

The dividing point is \(x=e^\delta\). At the peak the electron quasi-Fermi level stands \(qV/2\) above \(E_i\), because \(n=n_ie^{v/2}\). The hole quasi-Fermi level stands \(qV/2\) below. The point \(qV=2\Delta\) is where the electron quasi-Fermi level reaches the trap level. For a level below \(E_i\) the roles are exchanged: a captured hole is re-emitted at the rate \(cn_ie^\delta\) or annihilated by an electron at the rate \(cn_ix\), and the same curve results. The peak current thus gives the size of the offset and not its sign.

As an example, take a silicon MOSFET with a SiO₂ gate oxide, used as a gated diode at 300 K, where \(kT=25.85\) meV. The parameters are round values: \(N_A=10^{17}\) cm⁻³, \(n_i=10^{10}\) cm⁻³, an oxide of 5 nm, a gate 10 µm wide and 0.5 µm long, \(N_t=10^{11}\) cm⁻², \(c=10^{-8}\) cm³/s and a level 0.20 eV above \(E_i\). Then \(\delta=0.200/0.025852=7.736\) and \(\phi_F=0.4167\) V, so the peak lies in depletion for biases below 0.833 V.

At \(V=0.4\) V, \(v/2=7.736\), hence \(x=2.29\times10^3\) and \(C=1.145\times10^3\). The prefactor is \(cN_tn_i=10^{13}\) cm⁻²s⁻¹, and

\[
U_{\rm peak}=10^{13}\times\frac{(2.29\times10^3)^2}{2(2.29+1.145)\times10^3}
\approx7.6\times10^{15}\ {\rm cm^{-2}s^{-1}} .
\]

Multiplied by \(q\) and by the gate area \(5\times10^{-8}\) cm², this is 61 pA, if the whole gate length is taken as uniform. On a gate only 0.5 µm long the zones near the two junctions, where the surface potential climbs to its junction value, are not negligible: a rough quasi-two-dimensional estimate lowers the peak by about a quarter and widens the passage of \(m\) to about 265 mV, while leaving the point of \(m=3/2\) at 0.40 V. The numerical output comes from a sweep of the gate voltage through the surface electrostatics, with emission taken from detailed balance. At this bias it places the peak at \(\psi=0.2167\) V, which is \(0.4167-0.2\), and gives 61.15 pA.

The same sweep at other biases gives \(m=1.02\) at 0.2 V, 1.13 at 0.3 V, 1.50 at 0.4 V, 1.87 at 0.5 V and 1.98 at 0.6 V. The annihilated share, computed from the rates at the numerical peak, is 0.02, 0.13, 0.50, 0.87 and 0.98: it equals \(m-1\) to the digits shown. The factor passes 1.1 at 0.286 V and 1.9 at 0.514 V, a width of 227 mV, which is more than half of \(V^*\) itself. The asymptotes cross at 0.364 V. At 0.05 V the uncorrected factor is 0.856, while the corrected one is 1.001.

With the other parameters held fixed, offsets of 0.10, 0.15 and 0.25 eV put \(m=3/2\) at 0.200, 0.300 and 0.500 V. For 0.05 eV, where \(\delta\) is just under two, the point lies 1.1 mV above \(2\Delta/q\), as the logarithmic correction requires.

Equal capture is the assumption that most directly ties \(V^*\) to the offset. With coefficients \(c_n\) and \(c_p\) the emission rates become \(c_nn_1\) and \(c_pp_1\), and the same balance of rates gives

\[
U=\frac{N_tc_nc_p(np-n_i^2)}{c_nn+c_pp+c_nn_1+c_pp_1}.
\]

At fixed \(np\) the peak moves to \(c_nn=c_pp\), where \(c_nn+c_pp=2\sqrt{c_nc_p}\,n_ix\). Let \(\delta_s=(E_t-E_i)/kT\) carry its sign. Taking out the common factor \(\sqrt{c_nc_p}\,n_i\),

\[
c_nn_1+c_pp_1=\sqrt{c_nc_p}\,n_i\left(\sqrt{\frac{c_n}{c_p}}\,e^{\delta_s}+\sqrt{\frac{c_p}{c_n}}\,e^{-\delta_s}\right).
\]

The bracket is \(2\cosh[\delta_s+\tfrac12\ln(c_n/c_p)]\). The law for \(m\) keeps its form and width, with this hyperbolic cosine in place of \(\cosh\delta\). For a level well above \(E_i\), \(V^*\) moves by \((kT/q)\ln(c_n/c_p)\); well below \(E_i\), by the opposite amount. In the example a ratio of ten moves it from 0.40 to 0.46 V, and a ratio of one tenth to 0.34 V. An offset inferred as \(qV^*/2\) would be wrong by half of that shift, about 30 meV.

A spread of levels matters as well. With equal capture all levels peak together at \(n=p\), so their rates simply add. In the low-bias limit each contributes in proportion to \(1/\cosh\delta\), which favours levels nearer \(E_i\). For a Gaussian spread with a standard deviation of 30 meV about 0.20 eV, \(m=3/2\) falls at 0.385 V, and the passage from \(m=1.1\) to \(m=1.9\) widens from 227 mV to about 320 mV. The extreme case is a continuum of constant density. With \(t=e^{\delta}\) and \(\delta\) now running over both signs,

\[
\int_{-\infty}^{\infty}\frac{d\delta}{x+\cosh\delta}=\int_0^\infty\frac{2\,dt}{t^2+2xt+1}
=\frac{2\ln(x+\sqrt{x^2-1})}{\sqrt{x^2-1}} .
\]

The last step uses partial fractions with the roots \(t=-x\pm\sqrt{x^2-1}\), whose product is one. For \(x\gg1\) the integral is \(2\ln(2x)/x\), so the corrected current is proportional to \(e^{v/2}\,(v/2+\ln2)\), and

\[
\frac1m=\frac12+\frac1{v+2\ln2}.
\]

At 0.2 V, where \(v=7.736\), this gives \(m=1.640\). The numerical value for a continuum reaching 0.55 eV to either side of \(E_i\) is 1.641, against 1.02 for the single level. The region of \(m\approx1\) has gone, so its presence in a measured peak would speak against a flat continuum, provided that other currents of ideality one have been removed.

Real Si/SiO₂ interfaces depart from the example in this respect first: their defects are spread over the gap, and a single sharp level is an idealization. A density of \(10^{11}\) cm⁻² is high for a well-annealed interface and suits a damaged one; it scales the current and leaves \(m\) alone. The value of \(c\) corresponds to a rough cross-section of \(10^{-15}\) cm² at a thermal speed of \(10^7\) cm/s. Cross-sections vary widely between defects, and equality for the two carriers cannot be presumed. A twofold degeneracy of the level, if not absorbed in \(E_t\), moves \(V^*\) by 36 mV in one direction or the other.

The surface field at 0.4 V is 0.077 MV/cm, and holes can tunnel to the level from deeper in the depletion layer. Relative to capture at the surface, the added hole capture is estimated as

\[
\int_0^{q\psi/kT}e^{w-bw^{3/2}}dw,\qquad b=\frac{4\sqrt{2m_h}\,(kT)^{3/2}}{3\hbar qF},
\]

with \(w\) the amount, in units of \(kT\), by which the hole's energy falls short of the barrier top at the surface, a triangular barrier and a rough tunnelling mass \(m_h\) of 0.3 electron masses. The result is 0.91, so hole capture nearly doubles, and \(m=3/2\) moves to 0.378 V. A constant gain of 1.91 would account for 17 mV of this 22 mV shift; the rest comes from the variation of the gain with field and surface potential. For hole masses between 0.49 and 0.16 the added capture runs from about 0.7 to 1.2 and the point of \(m=3/2\) from 0.382 to 0.371 V. Confinement lifts the lowest electron level at a (100) surface, that of the two valleys with normal mass 0.92 electron masses, by about 31 meV, or 1.2 \(kT\). If that acted as one Boltzmann factor on electron capture and emission alike, it would lower \(V^*\) by a further 31 mV or so; this is an estimate of size and not a calculation of the effect. The four valleys with normal mass 0.19 are lifted by about 53 meV and, treated the same way, would give a shift near 50 mV.

Two further corrections are smaller near \(V^*\); recombination in the bulk of the depletion layers and lateral fluctuations of the surface potential are not estimated here. Carrying the recombining electrons in from both ends of the channel, at a rough mobility of 500 cm²/Vs, costs 0.6 mV of quasi-Fermi potential at mid-channel. Diffusion into a body 10 µm deep adds a current of ideality one; counted over an area equal to the gate, it is 0.9% of the peak at 0.4 V but 29% at 0.6 V. It scales with the whole junction area: two source and drain regions of 10 µm by 1 µm would make it five times larger, more than the peak itself at 0.6 V. It does not depend on the gate in this estimate, so it can be subtracted as a baseline; left in, it would lower \(m\) at the upper end. At 0.6 V the injected electron density is about \(10^{-4}\) of the doping, and the surface density is \(4\times10^{-5}\) of the band density of states, so low injection and Boltzmann statistics both hold.

At 400 K, with the offset held at 0.20 eV, \(V^*\) stays at 0.400 V while the width grows to 303 mV. For a single sharp level the position is set by the level and the width by temperature, as long as \(\Delta\gg kT\) and the whole passage lies below \(2\phi_F\), a limit that falls as \(n_i\) rises with temperature. With \(n_i\approx5\times10^{12}\) cm⁻³ at 400 K this limit is near 0.68 V, so the passage still fits, but the diffusion background, even over the gate area alone, is then comparable with the peak at 0.4 V and several times larger at 0.55 V. For the example at 300 K, a tenfold capture ratio, level degeneracy, the Gaussian spread, hole tunnelling and confinement move the point of \(m=3/2\) by roughly 15 to 60 mV each. The shifts can add: hole tunnelling and confinement act in the same direction and together give about 54 mV, and a hundredfold capture ratio alone gives about 120 mV. Each shift is smaller than the width of the passage, but it limits the accuracy with which \(qV^*/2\) can be taken as the offset of a real level.

## Values computed for the example and the checks

```
temperature 300 K, kT = 25.852 meV
intrinsic density 1.0e+10 cm^-3, body doping 1.0e+17 cm^-3
oxide 5.0 nm, gate 10.0 um x 0.5 um
level density 1.0e+11 cm^-2, capture 1.0e-08 cm^3/s
level offset 0.200 eV, offset/kT = 7.736
body Fermi potential 0.4167 V, twice that 0.8334 V
bias V | surface potential V | peak pA | m | annihilated share
0.1 | 0.3667 | 0.001629 | 1.0030 | 0.0030
0.2 | 0.3167 | 0.07686 | 1.0205 | 0.0205
0.3 | 0.2667 | 2.974 | 1.1263 | 0.1263
0.4 | 0.2167 | 61.15 | 1.5000 | 0.5000
0.5 | 0.1667 | 591.8 | 1.8737 | 0.8737
0.6 | 0.1167 | 4344 | 1.9795 | 0.9795
level offset eV | bias of m=3/2, V | excess over 2*offset, mV
0.05 | 0.1011 | 1.07
0.10 | 0.2000 | 0.02
0.15 | 0.3000 | 0.00
0.20 | 0.4000 | 0.00
0.25 | 0.5000 | 0.00
bias of m=1.1: 0.2864 V; of m=1.9: 0.5136 V
width from m=1.1 to 1.9: 227.2 mV
asymptotes cross at 0.3642 V, m there 1.3333
midgap level, m at 2 mV bias: 1.3420
uncorrected m at 0.05 V: 0.8562; corrected 1.0011
neglected effects, for the example:
cn/cp = 10: m=3/2 at 0.4595 V; cn/cp = 0.1: 0.3405 V
twofold level degeneracy moves centre by 35.8 mV
Gaussian spread 30 meV: m=3/2 at 0.3847 V
flat continuum over +-0.55 eV: m at 0.2 V = 1.6409
surface field at centre 0.0768 MV/cm
hole tunnelling (mass 0.30 m_e): added capture 0.914
with hole tunnelling m=3/2 at 0.3775 V
lowest subband (mass 0.92 m_e) 31.5 meV
mobility 500 cm2/Vs, body depth 10 um (rough)
lateral quasi-Fermi drop at centre 0.619 mV
diode background/peak: 0.0089 at centre, 0.2863 at 0.6 V
injected/doping density at 0.6 V: 1.20e-04
surface density/band density at 0.6 V: 3.89e-05
at 400 K: centre 0.4000 V, width 302.9 mV
```
